# Unbiased particle splitting for rare hot electrons in Monte Carlo transport

In an ensemble of about 4470 simulated electrons in a simple model of silicon at 0.2 MV/cm, some 710 stand above 3.1 eV at a typical instant. Yet the same simulation reports that the fraction of electrons above 3.1 eV is $1.06\times10^{-7}$. An ordinary ensemble of equal size, examined at 200 instants, contains no electron above that energy at all.

The two statements agree because the 710 particles are not whole electrons. Each carries a weight, on average $1.06\times10^{-7}\times1200/710\approx1.8\times10^{-7}$, where 1200 is the number of electrons at the start. The energy 3.1 eV is roughly the height of the Si/SiO$_2$ barrier, so these rare electrons matter for injection into the oxide. What has to be shown is that making many light particles out of few heavy ones does not change the mean of the estimate.

## A chain small enough for hand work

Let an electron occupy one of three energy levels, 0, 1 and 2. In one step it moves with these probabilities:

| from | to 0 | to 1 | to 2 |
|---|---|---|---|
| 0 | 7/8 | 1/8 | 0 |
| 1 | 3/4 | 1/8 | 1/8 |
| 2 | 0 | 3/4 | 1/4 |

It starts in level 0. After two steps it can be in level 2 only by the path 0→1→2, so $p=\frac18\cdot\frac18=\frac1{64}$. An unweighted electron scores 1 or 0, with variance $p(1-p)=63/4096$.

Now give a particle in level $k$ the weight $2^{-k}$. If the electron reaches level 1, replace it by two copies of weight $\frac12$, which then move independently. Let $K$ be the number of copies that go on to level 2. The score is $X=K/2$, and each copy succeeds with probability $\frac18$, so

$$E[X]=\tfrac18\cdot\tfrac12\cdot2\cdot\tfrac18=\tfrac1{64}.$$

The mean is unchanged. For the variance we need

$$E[K^2]=\operatorname{Var}K+(E[K])^2=2\cdot\tfrac18\cdot\tfrac78+\left(\tfrac14\right)^2=\tfrac{18}{64},$$

and therefore

$$\operatorname{Var}X=\tfrac18\cdot\tfrac14\cdot\tfrac{18}{64}-\tfrac1{64^2}=\tfrac{36-1}{4096}=\tfrac{35}{4096}.$$

Two half-weight attempts replace one attempt of full weight, and the noise falls. On arrival in level 2 a particle of weight $\frac12$ is split again into two of weight $\frac14$, which leaves the score as it was.

Particles also return. One of weight $\frac12$ that falls to level 0 should have weight 1 there. We keep it with probability $\frac12$ and double its weight if it survives. Its expected weight is still $\frac12$. This is Russian roulette, the counterpart of splitting; without it the population would fill with light particles at low energy.

## Why the total weight must not be the divisor

Roulette makes the total weight $W$ fluctuate. It may seem natural to divide the score by $W$, but this changes the mean. Take the two copies in level 1 and let one go to level 2 and the other to level 0, which has probability $2\cdot\frac18\cdot\frac34=\frac3{16}$. The score is $X=\frac12$. With probability $\frac12$ the low particle survives with weight 1 and $W=\frac32$; otherwise $W=\frac12$. The mean of $X/W$ is then

$$\tfrac12\left(\tfrac13+1\right)=\tfrac23,\qquad\text{not}\quad\tfrac12 .$$

The other outcomes with a nonzero score have $W=1$. If both copies return to level 0, the rule of the next section keeps just one, so the population cannot be empty after two steps. The bias is

$$\tfrac18\cdot\tfrac3{16}\left(\tfrac23-\tfrac12\right)=\tfrac1{256},$$

a quarter of the true value $\frac1{64}$.

After four steps the true probability of level 2 is 0.02172852. Enumeration of all moves and all roundings gives the same number for the mean weighted score, and 0.0287 for the normalized score, averaged over nonempty populations. The variance falls from 0.0213 to 0.0105.

For $N$ initial electrons write the weighted estimate as $A=a+\delta A$ and the relative total weight as $W/N=1+\delta W$, where both deviations have zero mean. To second order,

$$\frac{A}{1+\delta W}\approx a+\delta A-a\,\delta W-\delta A\,\delta W+a\,\delta W^2 .$$

The mean is $a-\operatorname{Cov}(A,\delta W)+a\operatorname{Var}(\delta W)$. When these moments scale as $1/N$, as with independent roulette, so does the bias. The rule of the next section changes $W$ by an amount of order one per control, whatever $N$ is, and its bias in this chain falls faster, roughly as $1/N^2$. Division by the known number $N$ has none.

## One rule for splitting and roulette

Let particle $i$ have weight $w_i$ and let its present level be $k_i$. Its target weight is $w_i'=2^{-k_i}$, and the desired mean number of copies is

$$r_i=\frac{w_i}{w_i'}=w_i\,2^{k_i}.$$

Sort the particles by level, form the sums $C_i=r_1+\dots+r_i$ with $C_0=0$, draw one uniform number $u$ between 0 and 1 for the whole ensemble, and make

$$n_i=\lfloor C_i+u\rfloor-\lfloor C_{i-1}+u\rfloor$$

copies of particle $i$. To find the mean, write $C=m+\theta$ with integer $m$ and $0\le\theta<1$. Then $\lfloor C+u\rfloor$ equals $m$ for $u<1-\theta$ and $m+1$ otherwise, so

$$\int_0^1\lfloor C+u\rfloor\,du=m(1-\theta)+(m+1)\theta=C .$$

Hence $E[n_i]=C_i-C_{i-1}=r_i$ and $E[n_iw_i']=w_i$.

The copy numbers of different particles are correlated, and this is useful. If both half-weight copies return to level 0, then $C_1=\frac12$ and $C_2=1$: one of them survives for every $u$, whereas independent roulette could kill both or keep both. In any block of consecutive particles, $\sum n_i$ differs from $\sum r_i$ by less than one. Since particles of one level are adjacent, the weight of each level changes by less than one target weight per control.

## The general proof

Let $x$ denote the state of an electron, here its wave vector, and $X(t)$ its random trajectory. We assume linear transport: the field is given, and the scattering rates do not depend on the distribution. Then $X(t)$ is a Markov process, and electrons do not influence each other. Controls take place at fixed times $t_1<t_2<\dots<t_K\leq T$, and $t_0=0$.

For a bounded observable $\varphi$ define the expected final score of an electron now at $x$,

$$V(x,t)=E[\varphi(X(T))\mid X(t)=x].$$

For a later time $t'\le T$, averaging first over what follows $t'$ gives

$$V(x,t)=E[V(X(t'),t')\mid X(t)=x]. \tag{1}$$

Now follow the weighted sum $M(t)=\sum_iw_iV(x_i,t)$.

*Between controls* the weights are constant. Every particle moves by the true transition law, so by (1)

$$E[M(t_{k+1}^-)\mid t_k^+]=\sum_iw_i\,E[V(X(t_{k+1}),t_{k+1})\mid X(t_k)=x_i]=M(t_k^+).$$

*At a control* the positions are fixed and copies start where their parent is:

$$E[M(t_k^+)\mid t_k^-]=\sum_iE[n_iw_i'\mid t_k^-]\,V(x_i,t_k)=\sum_iw_iV(x_i,t_k)=M(t_k^-).$$

The mean of $M$ therefore never changes. At the end $V(x,T)=\varphi(x)$. At the start there are $N$ electrons of weight 1 drawn from the initial law, so $E[M(0)]=N\,E[\varphi(X(T))]$. Thus

$$E\left[\frac1N\sum_iw_i\,\varphi(x_i(T))\right]=E[\varphi(X(T))] \tag{2}$$

for every finite $N$ and $T$. All means exist, because $|\varphi|\le B$ implies $|M|\le B\sum_iw_i$, and the case $\varphi=1$ shows that the mean total weight is $N$. The energy $E$ is not bounded, but (2) holds for the smaller of $E$ and $B$; as $B$ grows, both sides rise to their values for $E$ itself.

For the distribution, let $\varphi$ be 1 in an energy bin and 0 outside, divided by the bin width. Equation (2) then says that each histogram value is an unbiased estimate of the density averaged over its bin. Averages over several times are sums of such estimates and are unbiased too.

The proof also shows what is not needed. The levels may be badly placed, and copies may be correlated. But the decision at a control may use only the past and fresh random numbers. Removing particles because their later flight turns out to lead downward would spoil the transition law of the survivors.

Linearity is essential. Suppose Pauli blocking is computed from an estimated occupation $\hat f$ with mean $f$. Then

$$E[\hat f(1-\hat f)]=f(1-f)-\operatorname{Var}\hat f ,$$

so noise feeds back into the mean. Scattering between simulated electrons and a field computed from their charge also leave the range of the proof.

## Where the noise comes from

The successive changes of $M$ have zero mean given the past, so changes at different stages are uncorrelated. Their variances add. If particles fly independently,

$$\operatorname{Var}M(T)=\operatorname{Var}M(0)+\sum_{\text{flights}}E\Big[\sum_iw_i^2\operatorname{Var}V\Big]+\sum_{\text{controls}}E\Big[\operatorname{Var}_u\sum_in_iw_i'V\Big].$$

In the middle term, $\operatorname{Var}V$ is the variance of $V$ at the end of the flight for a given start. The weight enters squared, so particles should be light where the next flight can change the prospects strongly. For the four-step chain, which has a fixed start, the flight term is 0.010499 and the control term 0.000014; their sum is the variance 0.010513 found by enumeration. Here the controls add about 0.1 % of the variance.

## Hot electrons in a uniform field

Take a parabolic band of mass $m$ and a force of magnitude $eF$ along $z$, so that $\hbar\,dk_z/dt=eF$. Collisions occur at the rate $v/\lambda$ with a constant mean free path $\lambda$ and make the direction isotropic. A phonon of energy $\hbar\omega$ is absorbed with probability $n/(2n+1)$, where $n$ is the thermal phonon occupation. Otherwise one is emitted if $E>\hbar\omega$; below that energy the collision is elastic. This last rule is crude: about 25 % of the electrons in the example lie below one phonon energy.

With $q=\hbar k_z/\sqrt{2m}$ and transverse energy $P^2$, we have $E=q^2+P^2$ and $dq/dt=eF/\sqrt{2m}$. To sample the flights, candidate collisions are drawn at a constant rate $\Gamma\ge v/\lambda$ and accepted with probability $v/(\lambda\Gamma)$. The rate of accepted collisions is $\Gamma\cdot v/(\lambda\Gamma)=v/\lambda$, as required. Waiting times are exponential and have no memory, so they may be redrawn at each control.

**Placing the levels.** At energies far above $eF\lambda$ a flight is nearly straight. Let $\mu$ be the cosine between velocity and force, and $\ell$ the path length, which is exponential with mean $\lambda$. The energy gained is $eF\mu\ell$. With $y=s\,eF\lambda<1$,

$$E[e^{s\,eF\mu\ell}]=\frac12\int_{-1}^1\frac{d\mu}{1-y\mu}=\frac1{2y}\ln\frac{1+y}{1-y}=\frac{\operatorname{artanh}y}{y}.$$

In a steady state the density of collisions obeys $C(E)=\int C(E-\Delta)g(\Delta)\,d\Delta$, where $g$ is the law of the energy change $\Delta$ from one collision to the next. Inserting $C\propto e^{-sE}$ gives $1=E[e^{s\Delta}]$. Flight and phonon contribute independent factors:

$$\frac{\operatorname{artanh}y}{y}\cdot\frac{(n+1)e^{-s\hbar\omega}+n\,e^{s\hbar\omega}}{2n+1}=1 . \tag{3}$$

The root $s=0$ does not decay; the positive root is the slope of the tail, up to a power of $E$ that comes from the curvature of the flights.

The example has $\lambda=7$ nm, $\hbar\omega=63$ meV and 300 K, so $n=0.0958$ and $eF\lambda=0.14$ eV. Equation (3) gives $s=5.383$ eV$^{-1}$. By hand, $y=0.754$, the first factor is 1.302 and the second 0.768, with product 1.00.

For small $y$ and $s\hbar\omega$, expansion of (3) to second order in $s$ yields

$$s\approx\frac{\hbar\omega/(2n+1)}{(eF\lambda)^2/3+(\hbar\omega)^2/2},$$

the mean energy loss divided by the strength of energy diffusion. Here it gives 6.2 eV$^{-1}$. Over 3.1 eV the difference of 0.82 eV$^{-1}$ would change the exponential by a factor of about 13, so the full equation is worth solving.

Since $e^{-sE}$ halves over $\ln2/s=0.129$ eV, thresholds at this spacing keep the numbers of particles per level comparable above the first threshold; the lowest level, where most electrons are, holds more. Starting at 0.5 eV, 24 thresholds are used, and the smallest target weight is $2^{-24}=6.0\times10^{-8}$. This choice is practical; it is not shown to be optimal.

**A reference without random numbers.** The expected number of collisions along a flight, $\xi$, grows as $d\xi=v\,dt/\lambda$. With $v=\sqrt{2/m}\,\sqrt{q^2+P^2}$ and $dt=\sqrt{2m}\,dq/(eF)$ the mass cancels:

$$d\xi=\frac{2}{eF\lambda}\sqrt{q^2+P^2}\,dq,\qquad \xi=\frac{2}{eF\lambda}[G(q)-G(q_0)],$$

$$G(q)=\tfrac12\left[q\sqrt{q^2+P^2}+P^2\operatorname{arsinh}(q/P)\right].$$

Differentiation confirms it: $G'=\frac12\left[\sqrt{q^2+P^2}+(q^2+P^2)/\sqrt{q^2+P^2}\right]=\sqrt{q^2+P^2}$. The probability of colliding while the electron crosses an energy bin is $e^{-\xi_{\rm in}}-e^{-\xi_{\rm out}}$. An electron that starts against the force crosses bins downward to $P^2$ and then upward. Averaging over directions gives a matrix from starting energy to collision energy. Alternating it with the phonon step until nothing changes yields the stationary $C(E)$, and $C/v$ is proportional to the energy distribution. Its tail slope, taken from the values at 2, 3 and 4 eV with a power of $E$ separated off, is 5.38 eV$^{-1}$. This agrees with (3) within the 3 % allowed in the test for the grid and for terms beyond the power law.

## Reading the numbers

Ten runs of 1200 initial electrons were followed for 1500 fs, with a control every 3 fs. The first 900 fs were discarded, because (2) refers to the actual time $T$: unbiased sampling does not remove an initial transient.

| quantity | Monte Carlo | reference |
|---|---|---|
| total weight$/N$ | $1.0004\pm0.0014$ | 1 |
| mean energy (eV) | $0.2113\pm0.0006$ | 0.2097 |
| above 1 eV | $(6.90\pm0.10)\times10^{-3}$ | $6.76\times10^{-3}$ |
| above 2 eV | $(3.57\pm0.07)\times10^{-5}$ | $3.58\times10^{-5}$ |
| above 3.1 eV | $(1.062\pm0.012)\times10^{-7}$ | $1.052\times10^{-7}$ |

The errors are standard errors from the scatter of the runs. The fraction above the barrier agrees within one of them. Measured in standard errors, the largest discrepancy is in the mean energy: 2.7 standard errors, which is 0.8 % of the reference value. A change of the bin width by a factor of two moves the reference mean energy by only about 0.0001 eV, so the grid does not explain this gap of 0.0016 eV; it is best read as sampling scatter, whose size ten runs fix only roughly. Agreement was tested to five standard errors plus 2 % for the grid; doubling the bin width changes the reference above 3.1 eV by 0.8 %, and halving it lowers it by about 0.2 %, so its last digit is not fixed.

How many independent unweighted electrons would give the same relative error $\rho=0.0113$? For a fraction $p$ the relative variance is $(1-p)/(Np)$, so

$$N=\frac{1-p}{p\,\rho^2}\approx\frac{1}{1.05\times10^{-7}\times(0.0113)^2}\approx7\times10^{10}.$$

The weighted runs used $10\times200\times4474\approx9\times10^6$ particle snapshots. Even if successive snapshots of an unweighted run were independent, it would need thousands of times as many: about 8000 with this $\rho$, about 2700 with $\rho=0.02$. Ten runs fix $\rho$ only roughly, and it enters squared. Since the relative error above 2 eV is about 2 %, the smaller one above 3.1 eV may owe something to chance. This compares samples, not computing time.

## The model beside a real transistor

The parameters are rough values for silicon near the drain of a MOSFET. The small sampling error says nothing about the error of the model, which is far larger. Rough estimates that change one feature at a time show this:

- Impact ionization, with a rough threshold law, multiplies the fraction above 3.1 eV by 0.89. This number depends strongly on the assumed rate; a rate ten times larger gives about 0.4. The model is also far from real silicon here: its $1.5\times10^8$ ionizations per second at a drift speed of order $10^7$ cm/s amount to about 10 per cm, whereas the measured coefficient at this field is of order $10^3$ per cm.
- Valley masses of 0.92 and 0.19 electron masses raise the effective $eF\lambda$ by about 12 % and the fraction by a factor of 13 if the field points along [111], where all valleys respond alike. Along [100] or [110] the valleys respond differently, and with rapid mixing among them the factor is larger still, because the first factor in (3) is then averaged over the valleys: the mean of $y^2$ is the same for every field direction, and $\operatorname{artanh}y/y=1+y^2/3+y^4/5+\dots$ is convex in $y^2$, so a spread among the valleys lowers $s$. A mean free path 12 % longer would do the same, so this parameter alone can move the result by an order of magnitude.
- At 400 K, with fixed phonon coupling, $\lambda$ falls to 6.0 nm and the fraction to 0.16 of its value.
- An oxide field of 1 MV/cm lowers the barrier by 0.26 eV through the image force, which raises the fraction above it by a factor of 4. This takes the image charge of a perfect conductor and the optical permittivity of the oxide; the weaker image charge in silicon makes both numbers smaller. Tunnelling just below the unlowered barrier would add at most about half of the population above it. This comes from a semiclassical estimate for a triangular barrier with an oxide mass of 0.5 electron masses, which sets the transmission to one at the top and is therefore too high.
- At $10^{18}$ cm$^{-3}$ the state occupation averaged over the lowest energy bin, 8 meV wide, is 0.005 (the crude rule at the phonon threshold makes it grow logarithmically as the bin shrinks, by about 0.001 for each factor of four), and electron-electron collisions that lift an electron above 3.1 eV add roughly 1 % to the tail. This leaves out the energy that fast electrons lose to slower ones, which may change the tail by more. Linear transport is then a plausible first approximation here, not an exact one.

The parabolic band gives a speed of $1.8\times10^8$ cm/s at 3.1 eV, which is high for silicon, where the real bands flatten; a quantitative study needs the full band structure.

Short devices also violate the assumption of a uniform field. To gain 3.1 eV from it an electron must travel at least $3.1/0.02=155$ nm, through a drop of 3.1 V. If the total drop is 2 V, the missing 1.1 eV must come from elsewhere. The Boltzmann factor for bringing it from a source at 300 K is $e^{-1.1/0.02585}\approx3\times10^{-19}$, so the steady-state fraction of $10^{-7}$ cannot be carried over. In that case electron-electron collisions may decide the tail, and they lie outside the linear proof.

Finally, the fraction above the barrier energy is not an injection current. That also requires the direction of motion, the distance to the interface and the transmission into the oxide. For given field and rates, and with the position included in the state $x$, each of these can be put into $\varphi$, and (2) applies to it unchanged. The complete numerical output follows.

## Table of computed values

```
Chain: true top-level probability = 0.02172852
Chain: mean of weighted estimate = 0.02172852
Chain: mean if divided by total weight = 0.02870174
Chain: variance without splitting = 0.021256
Chain: variance with splitting = 0.010513
Chain: flight part of variance = 0.010499
Chain: control part of variance = 0.000014
Field = 0.20 MV/cm; lattice = 300 K
Mean free path = 7.0 nm; phonon = 63 meV
Phonon occupation = 0.0958; isotropic mass = 0.321 m_e
Energy gain per mean free path = 0.140 eV
Asymptotic slope s = 5.383 1/eV; 1/s = 0.1858 eV
Slope from reference tail = 5.383 1/eV
Levels = 24; spacing = 0.1288 eV
Smallest target weight = 5.960e-08
Runs = 10; initial electrons per run = 1200
Control interval = 3.0 fs; run = 1500 fs
Discarded transient = 900 fs
Mean simulated population per run = 4474
total weight / N: MC 1.0004e+00 +- 1.4e-03; reference 1.0000e+00
mean energy (eV): MC 2.1130e-01 +- 5.9e-04; reference 2.0972e-01
fraction above 0.5 eV: MC 8.9420e-02 +- 7.9e-04; reference 8.7837e-02
fraction above 1.0 eV: MC 6.8987e-03 +- 9.6e-05; reference 6.7580e-03
fraction above 2.0 eV: MC 3.5697e-05 +- 6.7e-07; reference 3.5775e-05
fraction above 3.1 eV: MC 1.0620e-07 +- 1.2e-09; reference 1.0519e-07
Grid change of reference tail, coarse vs fine = 0.79%
Relative standard error above barrier = 1.13%
Independent plain electrons for equal error = 7.45e+10
Plain run: electrons = 4473, above 1 eV = 7.2334e-03
Plain run: snapshot hits above barrier = 0
Split runs: snapshot hits above barrier = 1422636
Tail factor from impact ionization = 0.890
Ionization rate per electron = 1.46e+08 1/s
Tail factor from anisotropic mass = 12.71
Tail factor at 400 K = 0.159; path = 6.03 nm
Assumed oxide field = 1.0 MV/cm
Image lowering = 0.262 eV; tail factor = 4.02
Tunnelling / over-barrier population = 0.492
Assumed electron density = 1.0e+18 cm^-3
Largest state occupation = 5.25e-03
Rough electron-electron gain / tail = 0.011
Fraction below one phonon energy = 0.2452
Least field length to reach barrier = 155 nm
Parabolic speed at barrier = 1.84e+08 cm/s
```
